\section{Hull cutoff field of planar and cylindrical-post magnetrons}

A magnetic field parallel to a cathode bends the path of an electron that leaves it. Above a certain field, the Hull cutoff field $B_c$, the electron cannot cross to the anode without a collision. For a planar gap of width $d$, and for a post cathode of radius $a$ inside a coaxial anode of radius $b$, the cutoff fields are
\begin{equation}
B_c^{\rm pl}=\frac{1}{d}\sqrt{2(m/e)V},\qquad
B_c=\frac{1}{b\,(1-a^2/b^2)}\sqrt{8(m/e)V} .
\end{equation}
This page derives both from two conserved quantities. It also shows what the potential profile between the electrodes can change and what it cannot.

\subsection{Premises and conventions}

SI units are used. The electron has mass $m$ and charge $-e$, with $e>0$. The derivation rests on these premises:
\begin{enumerate}
\item The magnetic field is static and uniform, of magnitude $B$, and points along $+z$, parallel to the electrode surfaces. $B$ is the total field, including any contribution of the discharge current.
\item The electrostatic potential $\phi$ is static and smooth. It depends on the distance $x$ from the cathode in the planar gap, and on the radius $r$ in the coaxial gap. End effects are thereby excluded.
\item $\phi=0$ just outside the cathode and $\phi=V>0$ just outside the anode. The slope of $\phi$ at the cathode is positive, so an electron released there is pulled into the gap.
\item The electron starts at rest at the cathode. This premise is relaxed in the section on emission energy.
\item The motion is nonrelativistic and free of collisions.
\end{enumerate}
The cyclotron frequency is $\omega=eB/m$. An electron is called trapped if it cannot reach the anode under these premises.

\subsection{Planar gap}

Let the cathode lie at $x=0$ and the anode at $x=d$. The force is $-e(\mathbf E+\mathbf v\times\mathbf B)$ with $E_x=-\phi'(x)$ and $\mathbf v\times\mathbf B=(v_yB,\,-v_xB,\,0)$. Newton's law gives
\begin{equation}
m\dot v_x=e\phi'(x)-eBv_y,\qquad m\dot v_y=eBv_x,\qquad m\dot v_z=0 .
\end{equation}

\textbf{Step 1: momentum along the cathode.} Since $v_x=\dot x$, the second equation reads $\frac{d}{dt}(mv_y-eBx)=0$. The bracket is the canonical momentum $P_y=mv_y-eA_y$ for the vector potential $A_y=Bx$. It is conserved because neither $\phi$ nor $A_y$ depends on $y$. It vanishes at the start, so
\begin{equation}
v_y=\omega x .
\end{equation}
The sideways velocity is fixed by the distance from the cathode, whatever the electric field along the way.

\textbf{Step 2: energy.} Multiply the first equation of motion by $v_x$, the second by $v_y$, and add. The magnetic terms cancel, and $\phi'(x)v_x=d\phi/dt$. With a start at rest at $\phi=0$, and with $v_z=0$ throughout,
\begin{equation}
\frac{m}{2}(v_x^2+v_y^2)=e\phi(x).
\end{equation}

\textbf{Step 3: what is left for the crossing.} Insert step 1 into step 2:
\begin{equation}
v_x^2=\frac{2e\phi(x)}{m}-\omega^2x^2 .
\end{equation}
A real velocity requires the right side to be non-negative. At the anode this means $(2e/m)V\ge\omega^2d^2$. If $B>B_c^{\rm pl}=\sqrt{2(m/e)V}/d$, the condition fails at $x=d$, and the electron cannot arrive there. The profile inside the gap has not been used: the anode condition contains $\phi(d)=V$ and no other value of $\phi$.

\subsection{The cycloid in a uniform electric field}

Let $\phi=E_0x$, where $E_0=V/d$ is the magnitude of the field. Substituting $v_y=\omega x$ into the first equation of motion gives $\ddot x+\omega^2x=eE_0/m$. The solution that starts at rest at the origin is
\begin{equation}
x=\frac{eE_0}{m\omega^2}(1-\cos\omega t),\qquad
y=\frac{eE_0}{m\omega^2}(\omega t-\sin\omega t),
\end{equation}
where $y$ follows from integrating $\dot y=\omega x$. This is a cycloid, valid as long as $x$ stays below $d$. Its height is reached at $\omega t=\pi$:
\begin{equation}
h=\frac{2eE_0}{m\omega^2}=\frac{2mE_0}{eB^2}.
\end{equation}
Setting $h=d$ and $E_0=V/d$ gives $B^2=2(m/e)V/d^2$, which is the planar cutoff again. The formula for $h$ uses a uniform electric field; the cutoff bound of step 3 does not.

\subsection{Post cathode in a coaxial anode}

Use cylindrical coordinates with the cathode at $r=a$ and the anode at $r=b>a$. Now $\mathbf v\times\mathbf B$ has the radial component $v_\theta B$ and the azimuthal component $-v_rB$. The azimuthal force on the electron is therefore $+eBv_r$.

\textbf{Step 1: angular momentum.} The electric force is radial and exerts no torque about the axis. The torque equation is
\begin{equation}
\frac{d}{dt}(m r v_\theta)=eB\,r\dot r=\frac{d}{dt}\left(\frac{eBr^2}{2}\right).
\end{equation}
So $P_\theta=mrv_\theta-eBr^2/2$ is conserved. This is the canonical angular momentum for $A_\theta=Br/2$. At the start $v_\theta=0$ and $r=a$, so $P_\theta=-eBa^2/2$. It is not zero, because the cathode surface sits at a finite radius. Solving for the velocity,
\begin{equation}
v_\theta=\frac{\omega}{2}\left(r-\frac{a^2}{r}\right)=\omega D(r),\qquad
D(r)=\frac{r^2-a^2}{2r}.
\end{equation}
The length $D(r)$ plays the part that $x$ plays in the planar gap.

\textbf{Step 2: energy.} The magnetic force does no work, and $v_z$ stays zero. Hence
\begin{equation}
v_r^2=\frac{2e\phi(r)}{m}-\omega^2D(r)^2 .
\end{equation}

\textbf{Step 3: anode condition.} Arrival at $r=b$ requires $\omega D(b)\le\sqrt{(2e/m)V}$. The largest field that satisfies this is
\begin{equation}
B_c=\frac{1}{D(b)}\sqrt{2(m/e)V}
=\frac{2b}{b^2-a^2}\sqrt{2(m/e)V}
=\frac{1}{b(1-a^2/b^2)}\sqrt{8(m/e)V} .
\end{equation}
For $B>B_c$ the electron is trapped, for every profile allowed by the premises.

\textbf{Comparison with a planar gap.} For $d=b-a$ and the same voltage,
\begin{equation}
\frac{B_c}{B_c^{\rm pl}}=\frac{b-a}{D(b)}=\frac{2b}{a+b}.
\end{equation}
The ratio exceeds 1 because $b>a$, and it tends to 1 as $a\to b$. A post cathode thus needs a stronger field than a planar gap of equal width.

\textbf{Exchanged electrodes.} If the outer cylinder is the cathode and the post is the anode, the same torque integral runs from $b$ to $a$. It gives $|v_\theta(a)|=\omega(b^2-a^2)/(2a)$, and the cutoff field becomes $(a/b)B_c$. It matters which electrode emits.

\subsection{What the potential profile can change}

The bound above works in one direction: $B>B_c$ implies trapping. For $B<B_c$ the electron passes the test at the anode, but it must also have $v_r^2\ge0$ at every radius on the way. At a radius where $\phi>0$ this means
\begin{equation}
B\le B_{\rm loc}(r)=\frac{m}{eD(r)}\sqrt{\frac{2e\phi(r)}{m}} .
\end{equation}
Suppose $\phi>0$ throughout $a<r\le b$, and let $B_*$ be the minimum of $B_{\rm loc}$ there. The minimum exists because $B_{\rm loc}$ grows without bound as $r\to a$: $D$ vanishes like $r-a$, while $\sqrt\phi$ vanishes like $\sqrt{r-a}$. Since $B_{\rm loc}(b)=B_c$,
\begin{equation}
B_*\le B_c .
\end{equation}
For $B<B_*$ the radial velocity stays positive after the start. The transit time $\int_a^b dr/v_r$ is finite, because $v_r$ grows like $\sqrt{r-a}$ near the cathode. The electron then reaches the anode. For $B>B_*$ it is turned back inside the gap. The planar gap follows the same rule with $D$ replaced by $x$.

\textbf{A profile with $B_*<B_c$.} Take the planar model profile $\phi=V(s+3s^3)/4$ with $s=x/d$. Then
\begin{equation}
\left(\frac{B_{\rm loc}}{B_c^{\rm pl}}\right)^2=\frac{\phi}{Vs^2}=\frac14\left(\frac1s+3s\right).
\end{equation}
The derivative vanishes at $s=1/\sqrt3$, where the expression equals $\sqrt3/2$. Electrons are turned back already above $B_*=(3/4)^{1/4}B_c^{\rm pl}$. This profile has $\phi''>0$, so by Poisson's equation it contains net negative space charge.

\textbf{When the two fields coincide.} Let the net charge density satisfy $\rho\ge0$ everywhere in the gap, which includes the empty gap. Then $B_*=B_c$. For the coaxial case put $u=\ln(r/a)$ and $U=\ln(b/a)$. Because $r\,d/dr=d/du$, Poisson's equation becomes
\begin{equation}
\frac{d^2\phi}{du^2}=r\frac{d}{dr}\left(r\frac{d\phi}{dr}\right)=-\frac{r^2\rho}{\varepsilon_0}\le0 .
\end{equation}
So $\phi$ is concave in $u$ and lies on or above its chord, $\phi\ge Vu/U$. On the other side, $r=ae^u$ gives
\begin{equation}
D(r)=\frac a2\left(e^u-e^{-u}\right)=a\sinh u .
\end{equation}
The function $\sinh^2u$ has second derivative $2\cosh2u>0$. It is convex and lies below its chord, $\sinh^2u<(u/U)\sinh^2U$ for $0<u<U$. Combining the two chords for $B\le B_c$,
\begin{equation}
\frac{2e\phi}{m}\ge\frac{2e}{m}V\,\frac uU
>\frac{2e}{m}V\,\frac{\sinh^2u}{\sinh^2U}\ge\omega^2D(r)^2 .
\end{equation}
The last step uses $\omega a\sinh U\le\sqrt{(2e/m)V}$, which is the statement $B\le B_c$. The radial velocity therefore does not vanish between the electrodes, and for $B<B_c$ it does not vanish at the anode either. In the planar gap the chain is shorter: $\phi\ge Vx/d>Vx^2/d^2$ for $0<x<d$.

In short, $B_c$ is a sufficient field for trapping in any profile, and it is the threshold itself when $\rho\ge0$.

\subsection{Check against a full orbit}

The coaxial result can be checked by solving the equations of motion without using the conserved quantities. Choose the model profile $\phi=V(r^2-a^2)/(b^2-a^2)$, which makes them linear. With $Z=x+iy$ in the plane across the axis, the magnetic acceleration $(-\omega v_y,\,\omega v_x)$ becomes $i\omega\dot Z$, and
\begin{equation}
\ddot Z=i\omega\dot Z+\kappa Z,\qquad \kappa=\frac{2e}{m}\,\frac{V}{b^2-a^2} .
\end{equation}
The trial solution $Z=e^{\lambda t}$ gives $\lambda=\frac i2\left(\omega\pm\sqrt{\omega^2-4\kappa}\right)$. At $B=B_c$ we have $\omega^2=8eVb^2/[m(b^2-a^2)^2]$, hence $4\kappa=\omega^2(1-a^2/b^2)$ and $\sqrt{\omega^2-4\kappa}=\omega a/b$. Define $q=\omega a/(2b)$. The combination with $Z(0)=a$ and $\dot Z(0)=0$ is
\begin{equation}
Z=e^{i\omega t/2}\left(a\cos qt-ib\sin qt\right),\qquad
r^2=a^2\cos^2qt+b^2\sin^2qt .
\end{equation}
The initial velocity vanishes because $i\omega a/2-ibq=0$. The largest radius is $b$, reached at $qt=\pi/2$ with $\dot r=0$. At the cutoff field the orbit grazes the anode, as the conservation laws require.

\subsection{How far a trapped electron can travel}

Let $B>B_c$, and let $\phi\le V$ throughout the gap. Then $\omega D(r)\le\sqrt{(2e/m)V}$ along the orbit. With $\varrho=\sqrt{2(m/e)V}/B$ this is $r^2-2\varrho r-a^2\le0$, so
\begin{equation}
r\le r_{\max}=\varrho+\sqrt{\varrho^2+a^2}.
\end{equation}
For $B=B_c$ we have $\varrho=D(b)$ and $\sqrt{\varrho^2+a^2}=(b^2+a^2)/(2b)$, whose sum is $b$, as it must be. If the potential rises above $V$ inside the gap, its maximum replaces $V$ in this bound; the trapping condition at the anode keeps $V$.

In the empty gap $\phi=Vu/U$, and the turning point $u_t>0$ solves
\begin{equation}
\sinh^2u_t=\frac{\varrho^2}{a^2}\,\frac{u_t}{U},\qquad r_t=a\,e^{u_t}.
\end{equation}

The total energy $\frac12mv^2-e\phi$ of the electron is zero before any collision. If a collision at some point in the gap removes kinetic energy, the total becomes negative. At the cathode, where $\phi=0$, the total energy cannot be negative. The electron can then no longer return to the cathode unless it regains energy. A collision can also change $P_\theta$, so the anode bound derived here applies up to the first collision.

\subsection{Electrons emitted with finite energy}

Replace premise 4 by emission with kinetic energy $W=\frac12mv_0^2$ in an arbitrary direction. Conservation of $P_\theta$ now gives
\begin{equation}
v_\theta(b)=\frac ab\,v_{\theta0}+\omega D(b)\ge\omega D(b)-\frac ab\,v_0 ,
\end{equation}
since $v_{\theta0}\ge-v_0$. Energy conservation allows at most $v_\theta(b)^2=(2e/m)V+v_0^2$. No emission direction leads to the anode if the lower bound on $v_\theta(b)$ exceeds the square root of this value. That is the case for $B>B_s$, with
\begin{equation}
B_s=\frac{m}{eD(b)}\left[\sqrt{\frac{2(eV+W)}{m}}+\frac ab\,v_0\right].
\end{equation}
For $W=0$ this reduces to $B_c$. The least favourable start is tangential, against the sense in which the magnetic force turns an outgoing electron.

\subsection{Numerical illustration: molybdenum post at 600 V}

A molybdenum post cathode of radius $a=$ 1 cm stands in a coaxial anode of radius $b=$ 5 cm. The potential difference across the gap is $V=$ 600 V. No property of molybdenum enters, because $B_c$ contains $V$, $a$, $b$ and the electron constants alone.

\textbf{Cutoff field.} The two factors are
\begin{equation}
\sqrt{2(m/e)V}=8.26\ \mathrm{mT\,cm},\qquad
D(b)=\frac{b^2-a^2}{2b}=2.40\ \mathrm{cm}.
\end{equation}
Their quotient is
\begin{equation}
B_c=3.44\ \mathrm{mT}.
\end{equation}
The planar formula with $d=b-a$ would give 2.06 mT. At that lower field, electrons released at rest in the empty coaxial gap still reach the anode.

\textbf{Reach above cutoff.} Let the operating field be 10 mT, an assumed value. It exceeds $B_c$. If the potential nowhere exceeds $V$, an electron released at rest stays within $r_{\max}=$ 2.12 cm of the axis. In the empty gap it turns at $r_t=$ 1.49 cm.

\textbf{Emission energy.} For an assumed emission energy $W=$ 4 eV, the field that traps electrons emitted in every direction is $B_s=$ 3.51 mT. This is 2.0 per cent above $B_c$, and the assumed operating field exceeds it too.